# Average-Hybrid Energy, Branch Point and Lineup in an sp3 Model: a program that tests the result

```python
"""
Average-hybrid energy versus complex-band branch point in an sp3 crystal.

Result under test (only the hybrid bond coupling V2 between atoms):
  E_B = E_h - V1 + y,   y^3 - (M+g) y + 2 V1 g = 0  (small root),
  M = 4 V1^2 + V2^2 + V3^2,   g = 4 delta (V3 + 2 delta).
E_h: mean of the two hybrid energies (s+3p)/4.  E_B: branch point.
V1: mean of (p-s)/4 on anion and cation; delta: half their difference.
V3: half of (cation p - anion p).
Also tested: a closed form for E_B with all nearest-neighbour couplings in
the homopolar crystal, and the link between E_B and the Green function.
Energies in eV.  Wave vectors in units of 4/a, a = cubic lattice constant.
A site tuple is (anion s, anion p, cation s, cation p).
A coupling tuple is (ss sigma, sp sigma, pp sigma, pp pi).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
Z001 = np.array([0.0, 0.0, 1.0])
Z111 = np.ones(3) / np.sqrt(3)
rng = np.random.default_rng(4)


def bloch(site, coup, k):
    """8x8 Hamiltonian, continued analytically to complex k."""
    ss, sp, pps, ppp = coup
    up = np.zeros((4, 4), complex)
    low = np.zeros((4, 4), complex)
    for b in BONDS:
        u = b / np.sqrt(3)
        m = np.zeros((4, 4))
        m[0, 0] = ss
        m[0, 1:] = sp * u
        m[1:, 0] = -sp * u
        m[1:, 1:] = ppp * np.eye(3) + (pps - ppp) * np.outer(u, u)
        phase = np.exp(1j * np.dot(k, b))
        up += phase * m
        low += m.T / phase
    sa, pa, sc, pc = site
    return np.block([[np.diag([sa, pa, pa, pa]), up],
                     [low, np.diag([sc, pc, pc, pc])]])


def block(site, coup, k, axis):
    """s and longitudinal-p block for k along [001] or [111]."""
    one = np.zeros((4, 2))
    one[0, 0] = 1
    one[1:, 1] = axis
    proj = np.kron(np.eye(2), one)
    return proj.T @ bloch(site, coup, k * axis) @ proj


def branch(site, coup, axis=Z001):
    """Energy and q where the two gap-edge levels merge at k = i q."""
    def levels(q):
        return np.linalg.eigvals(block(site, coup, 1j * q, axis).real)

    def merged(q):
        return np.max(np.abs(levels(q).imag)) > 1e-7
    lo = 0.0
    while not merged(lo + 0.01):
        lo += 0.01
        assert lo < 6, "no branch point found"
    hi = lo + 0.01
    for _ in range(50):
        mid = (lo + hi) / 2
        if merged(mid):
            hi = mid
        else:
            lo = mid
    lev = levels(hi)
    energy = np.mean(lev[np.abs(lev.imag) > 1e-7].real)
    edge = np.sort(levels(0.0).real)
    assert edge[1] < energy < edge[2]
    return energy, hi


def hybrid_mean(site):
    sa, pa, sc, pc = site
    return (sa + 3 * pa + sc + 3 * pc) / 8


def params(site):
    sa, pa, sc, pc = site
    va, vc = (pa - sa) / 4, (pc - sc) / 4
    return (va + vc) / 2, (va - vc) / 2, (pc - pa) / 2


def bond_only(v2):
    return (-v2 / 4, np.sqrt(3) * v2 / 4, 3 * v2 / 4, 0.0)


def cubic_branch(site, v2):
    v1, delta, v3 = params(site)
    big = 4 * v1**2 + v2**2 + v3**2
    g = 4 * delta * (v3 + 2 * delta)
    roots = np.roots([1, 0, -(big + g), 2 * v1 * g]).real
    y = roots[np.argmin(np.abs(roots))]
    return hybrid_mean(site) - v1 + y, y, 2 * v1 * g / (big + g)


def edges(site, coup):
    e = np.linalg.eigvalsh(bloch(site, coup, np.zeros(3)))
    return e[3], e[4]


# Example: two model semiconductors with a common anion
site_a = (-18.0, -9.0, -12.0, -6.0)
site_b = (-18.0, -9.0, -11.0, -5.5)
full = (-1.5, 2.0, 3.2, -0.8)
bond_nm = 0.245
a_nm = 4 * bond_nm / np.sqrt(3)
v2 = (-full[0] + 2 * np.sqrt(3) * full[1] + 3 * full[2]) / 4
simple = bond_only(v2)

# Isolated bonds: no s-p splitting gives two flat levels centred on E_h
iso = (-9.0, -9.0, -6.0, -6.0)
e_iso = np.linalg.eigvalsh(bloch(iso, simple, rng.uniform(-3, 3, 3)))
half = np.hypot(v2, 1.5)
assert np.allclose(e_iso, [-7.5 - half] * 4 + [-7.5 + half] * 4, atol=1e-9)
bond_h = np.array([[-9.0, -v2], [-v2, -6.0]])
assert abs(np.trace(np.linalg.inv(hybrid_mean(iso) * np.eye(2) - bond_h))) < 1e-12

# Bond-only crystal: flat bands plus the quartic, against diagonalization
for site in (site_a, site_b):
    sa, pa, sc, pc = site
    va, vc = (pa - sa) / 4, (pc - sc) / 4
    flat_poly = np.poly1d([1, -pa], False) * np.poly1d([1, -pc]) - v2**2
    for _ in range(5):
        k = rng.uniform(-3, 3, 3)
        z = abs(np.sum(np.exp(1j * BONDS @ k)))**2
        quartic = ((flat_poly + 4 * va * np.poly1d([1, -pc]))
                   * (flat_poly + 4 * vc * np.poly1d([1, -pa]))
                   - v2**2 * va * vc * z)
        moving = quartic.roots.real
        predicted = np.sort(np.concatenate([moving, np.repeat(flat_poly.roots.real, 2)]))
        actual = np.linalg.eigvalsh(bloch(site, simple, k))
        assert np.allclose(predicted, actual, atol=1e-6)
        assert abs(moving.mean() - (hybrid_mean(site) - params(site)[0])) < 1e-6
        general = np.linalg.eigvalsh(bloch(site, full, k))
        assert abs(general.mean() - hybrid_mean(site)) < 1e-9

# Branch point of the bond-only crystal in two directions
equal = (-15.0, -9.0, -12.0, -6.0)
for site in (equal, site_a, site_b):
    for axis in (Z001, Z111):
        assert abs(branch(site, simple, axis)[0] - cubic_branch(site, v2)[0]) < 1e-6
v1e, _, v3e = params(equal)
e_eq, q_eq = branch(equal, simple)
assert abs(e_eq - (hybrid_mean(equal) - v1e)) < 1e-6
z_pred = 16 + (v2**2 + v3e**2 - 4 * v1e**2)**2 / (v1e * v2)**2
assert abs(16 * np.cosh(q_eq)**2 / z_pred - 1) < 1e-6

# Homopolar crystal with all couplings: closed form against merging levels
s0, p0 = -13.5, -7.5
U = -4 * full[0]
W = 4 * (full[2] + 2 * full[3]) / 3
T = 4 * full[1] / np.sqrt(3)
v10 = (p0 - s0) / 4
cs = np.roots([(U + W)**2 - 4 * T**2, -8 * v10 * (U + W), 16 * v10**2 + 4 * T**2])
c_b = min(c.real for c in cs if abs(c.imag) < 1e-10 and c.real > 1)
e_homo, q_homo = branch((s0, p0, s0, p0), full)
assert abs(e_homo - ((s0 + p0) / 2 + (U - W) * c_b / 2)) < 1e-6
assert abs(np.cosh(q_homo) - c_b) < 1e-6

# All couplings, both materials
eb_a, q_a = branch(site_a, full)
eb_b, q_b = branch(site_b, full)
eh_a, eh_b = hybrid_mean(site_a), hybrid_mean(site_b)
ev_a, ec_a = edges(site_a, full)
ev_b, ec_b = edges(site_b, full)
assert ev_a < eh_a < ec_a and ev_b < eh_b < ec_b

# Band extrema on sampled k, including X and L
ks = list(rng.uniform(-np.pi, np.pi, (500, 3)))
ks += [np.array([0, 0, np.pi / 2]), np.full(3, np.pi / 4)]
bands_a = np.array([np.linalg.eigvalsh(bloch(site_a, full, k)) for k in ks])
bands_b = np.array([np.linalg.eigvalsh(bloch(site_b, full, k)) for k in ks])
assert bands_a[:, 3].max() <= ev_a + 1e-9 and bands_b[:, 3].max() <= ev_b + 1e-9
assert bands_a[:, 4].min() >= ec_a - 1e-9

# Traced propagator over four layers: k sum against L q'(E) exp(-q R)
k_line = np.arange(600) * np.pi / 600
line = np.array([np.linalg.eigvalsh(block(site_a, full, k, Z001)) for k in k_line])


def propagator(energy, cells=4):
    return np.mean(np.exp(2j * k_line * cells)
                   * np.sum(1 / (energy - line), axis=1)).real


def q_of(energy):
    def secular(q):
        h = block(site_a, full, 1j * q, Z001).real
        return np.linalg.det(h - energy * np.eye(4))
    return brentq(secular, 0, q_a, xtol=1e-13)


green = []
for shift in (-0.3, 0.3):
    e = eb_a + shift
    slope = (q_of(e + 1e-4) - q_of(e - 1e-4)) / 2e-4
    green.append(propagator(e))
    assert abs(green[-1] / (2 * slope * np.exp(-8 * q_of(e))) - 1) < 1e-3
assert green[0] > 0 > green[1]
assert abs(propagator(eb_a)) < 1e-3 * abs(green[0])

# Which omitted couplings move the branch point
with_pi = (simple[0], simple[1], simple[2], full[3])
with_pi_ss = (full[0], simple[1], simple[2], full[3])
wt_a, y_a, yapp_a = cubic_branch(site_a, v2)
wt_b, y_b, yapp_b = cubic_branch(site_b, v2)
eb_pi = branch(site_a, with_pi)[0]
eb_pi_ss = branch(site_a, with_pi_ss)[0]
assert wt_a < eb_pi < eb_pi_ss
assert abs(eb_a - eh_a) < abs(wt_a - eh_a)
assert abs(eb_b - eh_b) < abs(wt_b - eh_b)

# Lineups
line_h = (ev_b - eh_b) - (ev_a - eh_a)
line_b = (ev_b - eb_b) - (ev_a - eb_a)

# Neglected effects
e111_a = branch(site_a, full, Z111)[0]
e111_b = branch(site_b, full, Z111)[0]
line_111 = (ev_b - e111_b) - (ev_a - e111_a)
second = [np.array(v) for v in itertools.product((-2, 0, 2), repeat=3)
          if np.count_nonzero(v) == 2]
t2 = 0.02


def second_sum(q):
    return sum(np.exp(-q * v[2]) for v in second)


shift_h = -t2 * second_sum(0)
shift_b = t2 * (second_sum(q_a) - second_sum(0))
shift_line = -t2 * (second_sum(q_b) - second_sum(q_a))
so_split = 0.3
lx = np.zeros((3, 3, 3), complex)
for i, j, m in itertools.permutations(range(3)):
    lx[m, i, j] = -1j * np.linalg.det(np.eye(3)[[i, j, m]])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
h_so = 2 * so_split / 3 * sum(np.kron(lx[m], pauli[m] / 2) for m in range(3))
so_levels = np.linalg.eigvalsh(h_so)
assert abs(so_levels[-1] - so_levels[0] - so_split) < 1e-12
eps_r, field = 10.0, 1e7
image = np.sqrt(const.e * field / (4 * np.pi * eps_r * const.epsilon_0))
coef = const.e / (16 * np.pi * eps_r * const.epsilon_0)
numeric = minimize_scalar(lambda x: coef / (x * 1e-9) + field * x * 1e-9,
                          bounds=(0.1, 50), method="bounded").fun
assert abs(image / numeric - 1) < 1e-5

print("Anion s, p (eV):", site_a[0], site_a[1])
print("Cation s, p in A (eV):", site_a[2], site_a[3])
print("Cation s, p in B (eV):", site_b[2], site_b[3])
print("Couplings ss, sp, pp sigma, pp pi (eV):", *full)
print(f"Bond length, lattice constant (nm): {bond_nm:.3f} {a_nm:.3f}")
print(f"Hybrid bond coupling V2 (eV): {v2:.3f}")
for name, site in (("A", site_a), ("B", site_b)):
    print(f"{name}: V1, delta, V3 (eV): " + " ".join(f"{x:.4f}" for x in params(site)))
print(f"Average hybrid A, B (eV): {eh_a:.4f} {eh_b:.4f}")
print("-- bond coupling only --")
print("A: valence, conduction edge (eV): %.3f %.3f" % edges(site_a, simple))
print("B: valence, conduction edge (eV): %.3f %.3f" % edges(site_b, simple))
print(f"Cubic root y, A and B (eV): {y_a:.4f} {y_b:.4f}")
print(f"Linearized y, A and B (eV): {yapp_a:.4f} {yapp_b:.4f}")
print(f"Branch point A, B (eV): {wt_a:.3f} {wt_b:.3f}")
print(f"Branch minus hybrid A, B (eV): {wt_a-eh_a:.3f} {wt_b-eh_b:.3f}")
print(f"Change of that difference, B-A (eV): {wt_b-eh_b-wt_a+eh_a:.3f}")
print("-- couplings switched on in A: branch minus hybrid --")
print(f"pp pi added (eV): {eb_pi-eh_a:.3f}")
print(f"pp pi and full ss added (eV): {eb_pi_ss-eh_a:.3f}")
print(f"all couplings (eV): {eb_a-eh_a:.3f}")
print("-- homopolar check crystal, all couplings --")
print(f"s, p (eV): {s0} {p0}; U, W, T (eV): {U:.3f} {W:.3f} {T:.3f}")
print(f"C_B: {c_b:.5f}; branch, hybrid (eV): {e_homo:.3f} {(s0+3*p0)/4:.3f}")
print("-- all couplings, materials A and B --")
print(f"A: Gamma valence, conduction edge (eV): {ev_a:.3f} {ec_a:.3f}")
print(f"B: Gamma valence, conduction edge (eV): {ev_b:.3f} {ec_b:.3f}")
print(f"L conduction minus Gamma, A, B (eV): {bands_a[-1,4]-ec_a:.3f} {bands_b[-1,4]-ec_b:.3f}")
print(f"Branch point [001] A, B (eV): {eb_a:.3f} {eb_b:.3f}")
print(f"Branch minus hybrid A, B (eV): {eb_a-eh_a:.3f} {eb_b-eh_b:.3f}")
print(f"Valence lineup B-A, average hybrid (eV): {line_h:.3f}")
print(f"Valence lineup B-A, branch point (eV): {line_b:.3f}")
print(f"Hybrid lineup minus branch lineup (eV): {line_h-line_b:.3f}")
print(f"Pinned electron barrier A, branch (eV): {ec_a-eb_a:.3f}")
print(f"Pinned electron barrier A, hybrid (eV): {ec_a-eh_a:.3f}")
print(f"Density tail length at branch, A (nm): {a_nm/(8*q_a):.3f}")
print(f"Propagator 0.3 eV below, above branch (1/eV): {green[0]:.4f} {green[1]:.4f}")
print("-- neglected effects --")
print(f"Branch [111] minus [001], A, B (eV): {e111_a-eb_a:.3f} {e111_b-eb_b:.3f}")
print(f"Valence lineup from [111] branch (eV): {line_111:.3f}")
print(f"Second-neighbour coupling assumed (eV): {t2}")
print(f"It shifts hybrid-Ev, branch-Ev in A (eV): {shift_h:.3f} {shift_b:.3f}")
print(f"It shifts the branch lineup (eV): {shift_line:.4f}")
print(f"Spin-orbit splitting, valence-edge rise (eV): {so_split} {so_levels[-1]:.3f}")
print(f"Assumed dielectric constant: {eps_r:.0f}")
print(f"Bare branch mismatch B-A, after screening (eV): {eb_b-eb_a:.3f} {(eb_b-eb_a)/eps_r:.3f}")
print(f"Image lowering at {field/1e8:.1f} MV/cm (eV): {image:.3f}")
print(f"Thermal energy at 300 K (eV): {const.k*300/const.e:.4f}")
print("every check passed")
```

Running it gives:

```
Anion s, p (eV): -18.0 -9.0
Cation s, p in A (eV): -12.0 -6.0
Cation s, p in B (eV): -11.0 -5.5
Couplings ss, sp, pp sigma, pp pi (eV): -1.5 2.0 3.2 -0.8
Bond length, lattice constant (nm): 0.245 0.566
Hybrid bond coupling V2 (eV): 4.507
A: V1, delta, V3 (eV): 1.8750 0.3750 1.5000
B: V1, delta, V3 (eV): 1.8125 0.4375 1.7500
Average hybrid A, B (eV): -9.3750 -9.0625
-- bond coupling only --
A: valence, conduction edge (eV): -12.250 -9.586
B: valence, conduction edge (eV): -12.085 -8.794
Cubic root y, A and B (eV): 0.3172 0.4067
Linearized y, A and B (eV): 0.3164 0.4051
Branch point A, B (eV): -10.933 -10.468
Branch minus hybrid A, B (eV): -1.558 -1.406
Change of that difference, B-A (eV): 0.152
-- couplings switched on in A: branch minus hybrid --
pp pi added (eV): -0.569
pp pi and full ss added (eV): 0.127
all couplings (eV): 0.217
-- homopolar check crystal, all couplings --
s, p (eV): -13.5 -7.5; U, W, T (eV): 6.000 2.133 4.619
C_B: 1.03332; branch, hybrid (eV): -8.502 -9.000
-- all couplings, materials A and B --
A: Gamma valence, conduction edge (eV): -10.108 -8.292
B: Gamma valence, conduction edge (eV): -10.009 -7.554
L conduction minus Gamma, A, B (eV): 0.842 0.662
Branch point [001] A, B (eV): -9.158 -8.702
Branch minus hybrid A, B (eV): 0.217 0.360
Valence lineup B-A, average hybrid (eV): -0.214
Valence lineup B-A, branch point (eV): -0.357
Hybrid lineup minus branch lineup (eV): 0.143
Pinned electron barrier A, branch (eV): 0.866
Pinned electron barrier A, hybrid (eV): 1.083
Density tail length at branch, A (nm): 0.331
Propagator 0.3 eV below, above branch (1/eV): 0.0310 -0.0343
-- neglected effects --
Branch [111] minus [001], A, B (eV): 0.071 0.111
Valence lineup from [111] branch (eV): -0.397
Second-neighbour coupling assumed (eV): 0.02
It shifts hybrid-Ev, branch-Ev in A (eV): -0.240 0.015
It shifts the branch lineup (eV): -0.0140
Spin-orbit splitting, valence-edge rise (eV): 0.3 0.100
Assumed dielectric constant: 10
Bare branch mismatch B-A, after screening (eV): 0.456 0.046
Image lowering at 0.1 MV/cm (eV): 0.038
Thermal energy at 300 K (eV): 0.0259
every check passed
```
